# One Percent Water in a Low-k Film: Spheres and Layers: verification in Python

```python
"""Water in a low-k film: permittivity for two arrangements of the same volume.

Results under test, with f the water fraction of the FINAL volume:
  dilute spheres:  k = kh + 3 f kh (kw-kh)/(kw+2 kh)
  parallel layers: k = (1-f) kh + f kw
kh, kw are relative permittivities of host and water. Fields are quasistatic.
Independent checks integrate the radial field equation and solve the
three-dimensional potential problem by finite volumes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import cg, spsolve

kh, kw, f = 2.4, 80.0, 0.01


def dilute_spheres(host, water, fraction):
    return host + 3*fraction*host*(water-host)/(water+2*host)


def parallel_layers(host, water, fraction):
    return (1-fraction)*host + fraction*water


def maxwell_garnett(matrix, inclusion, fraction):
    beta = (inclusion-matrix)/(inclusion+2*matrix)
    return matrix*(1+2*fraction*beta)/(1-fraction*beta)


def coated_sphere(core, shell, core_fraction):
    """Integrate the dipole admittance P = k r u'/u through the shell."""
    def slope(log_radius, p):
        return 2*shell - p - p*p/shell
    end = -np.log(core_fraction)/3
    result = solve_ivp(slope, (0, end), [core], method="DOP853",
                       rtol=1e-11, atol=1e-12)
    assert result.success
    return result.y[0, -1]


def solve_film(edges, water_mask):
    """Finite volumes: unit voltage along z, insulating side walls.
    Return effective k, water fraction and mean water field / mean field."""
    widths = [np.diff(e) for e in edges]
    volume = (widths[0][:, None, None]*widths[1][None, :, None]
              * widths[2][None, None, :])
    eps = np.where(water_mask, kw, kh)
    number = np.arange(eps.size).reshape(eps.shape)
    diagonal = np.zeros(eps.size)
    rows, cols, values = [], [], []
    for axis in range(3):
        view = [1, 1, 1]
        view[axis] = -1
        h = widths[axis].reshape(view)
        area = volume/h
        half = h/(2*eps*area)
        low, high = [slice(None)]*3, [slice(None)]*3
        low[axis], high[axis] = slice(None, -1), slice(1, None)
        low, high = tuple(low), tuple(high)
        link = 1/(half[low]+half[high])
        i, j, t = number[low].ravel(), number[high].ravel(), link.ravel()
        np.add.at(diagonal, i, t)
        np.add.at(diagonal, j, t)
        rows += [i, j]
        cols += [j, i]
        values += [-t, -t]
    # The last loop pass was along z: its links and areas serve below.
    bottom, top = 1/half[:, :, 0], 1/half[:, :, -1]
    np.add.at(diagonal, number[:, :, 0].ravel(), bottom.ravel())
    np.add.at(diagonal, number[:, :, -1].ravel(), top.ravel())
    source = np.zeros(eps.size)
    source[number[:, :, -1].ravel()] = top.ravel()
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(eps.size, eps.size)).tocsr()
    matrix = (matrix + diags(diagonal)).tocsr()
    if eps.size < 20000:
        potential = spsolve(matrix.tocsc(), source)
    else:
        precondition = diags(1/diagonal)
        potential = np.zeros(eps.size)
        for _ in range(2):  # second pass refines the residual
            step, info = cg(matrix, source-matrix @ potential,
                            M=precondition)
            assert info == 0
            potential += step
    phi = potential.reshape(eps.shape)
    flux = np.concatenate([(bottom*phi[:, :, 0])[:, :, None],
                           link*np.diff(phi, axis=2),
                           (top*(1-phi[:, :, -1]))[:, :, None]], axis=2)
    length = edges[2][-1]-edges[2][0]
    cross_section = volume.sum()/length
    k_eff = flux[:, :, -1].sum()*length/cross_section
    field = (flux[:, :, :-1]+flux[:, :, 1:])/(2*area*eps)
    water_volume = volume[water_mask].sum()
    water_field = (field*volume)[water_mask].sum()/water_volume*length
    return k_eff, water_volume/volume.sum(), water_field


def centers(edge):
    return (edge[1:]+edge[:-1])/2


# Main results and direct integration of the single-sphere problem.
k_sphere = dilute_spheres(kh, kw, f)
k_layer = parallel_layers(kh, kw, f)
k_mg = maxwell_garnett(kh, kw, f)
assert round(k_sphere, 2) == 2.47 and round(k_layer, 2) == 3.18
tiny = 1e-5
for inclusion in (1.0, 20.0, kw):
    numerical_slope = (coated_sphere(inclusion, kh, tiny)-kh)/tiny
    formula_slope = (dilute_spheres(kh, inclusion, tiny)-kh)/tiny
    assert abs(numerical_slope/formula_slope-1) < 1e-4
assert abs(coated_sphere(kw, kh, f)-k_mg) < 1e-7
k_shell = coated_sphere(kh, kw, 1-f)
assert abs(k_shell-maxwell_garnett(kw, kh, 1-f)) < 1e-6

# One octant of a cubic array of spheres; cell side is one.
radius = (3*f/(4*np.pi))**(1/3)
outer = 0.16 + 0.34*np.linspace(0, 1, 17)**1.5
edge = np.concatenate([np.linspace(0, 0.16, 33), outer[1:]])
c = centers(edge)
ball = (c[:, None, None]**2+c[None, :, None]**2
        + c[None, None, :]**2) < radius**2
k_array, f_array, field_array = solve_film([edge]*3, ball)
array_ratio = (k_array-kh)/(maxwell_garnett(kh, kw, f_array)-kh)
assert abs(array_ratio-1) < 0.06  # stepped sphere surface
assert abs(k_array-kh-f_array*(kw-kh)*field_array) < 1e-6

# Water sheets parallel to the field, whole or stopped short of an electrode.
thickness, period, gap = 100.0, 100.0, 10.0  # nm


def sheet_film(dry_gap, refine):
    half_width = f*period/(1-dry_gap/thickness)/2
    rest = period/2-half_width
    x = np.concatenate([
        np.linspace(0, half_width, 4*refine+1),
        half_width+rest*np.linspace(0, 1, 24*refine+1)[1:]**2])
    z = np.concatenate([
        gap*(1-np.linspace(1, 0, 12*refine+1)**2),
        gap+(thickness-gap)*np.linspace(0, 1, 30*refine+1)[1:]**2])
    mask = ((centers(x)[:, None, None] < half_width)
            & (centers(z)[None, None, :] > dry_gap))
    return solve_film([x, np.array([0.0, 1.0]), z], mask)


k_whole, f_whole, field_whole = sheet_film(0.0, 1)
assert abs(k_whole-k_layer) < 1e-7 and abs(field_whole-1) < 1e-7
k_gap_coarse = sheet_film(gap, 1)[0]
k_gap, f_gap, field_gap = sheet_film(gap, 2)
assert abs(f_gap-f) < 1e-10
assert abs(k_gap-k_gap_coarse) < 0.02
assert abs(k_gap-kh-f_gap*(kw-kh)*field_gap) < 1e-7
assert kh < k_gap < k_layer

# Layers normal to the field, solved as a stack with the same solver.
stack_z = np.array([0.0, 0.3, 0.3+f, 1.0])
stack_mask = np.array([[[False, True, False]]])
k_series = solve_film([np.array([0.0, 1.0])]*2+[stack_z], stack_mask)[0]
assert abs(k_series-1/((1-f)/kh+f/kw)) < 1e-10
assert k_series < k_sphere < k_mg < k_shell < k_layer

# Sizes for the film and for effects outside the ideal model.
field_sphere = 3*kh/(kw+2*kh)
f_added = 1/101
cap_unit = const.epsilon_0/(thickness*1e-9)*1e5  # F/m2 to nF/cm2
density, molar_mass = 1.0, 18.015  # g/cm3, g/mol
uptake = f*density*thickness*1e-7*1e9  # ng/cm2
number_density = density/molar_mass*const.N_A*1e6  # 1/m3
pore_diameter = 2.0  # nm
pore_molecules = number_density*np.pi/6*(pore_diameter*1e-9)**3
k_pore = k_sphere-(dilute_spheres(kh, 1.0, f)-kh)
k_slot = kh+f*(kw-1)

relaxation_time, k_fast, conductivity = 9e-12, 5.0, 1e-4


def water_response(frequency):
    omega = 2*np.pi*frequency
    return (k_fast+(kw-k_fast)/(1+1j*omega*relaxation_time)
            - 1j*conductivity/(omega*const.epsilon_0))


water_mhz, water_ghz = water_response(1e6), water_response(1e10)
layer_mhz = parallel_layers(kh, water_mhz, f)
sphere_mhz = dilute_spheres(kh, water_mhz, f)
layer_ghz = parallel_layers(kh, water_ghz, f)
sphere_ghz = dilute_spheres(kh, water_ghz, f)
temperature, applied_field = 300.0, 1e7  # K, V/m
thermal = const.k*temperature
moment = np.sqrt(3*thermal*const.epsilon_0*(kw-k_fast)/number_density)
alignment = moment*applied_field/thermal
langevin = 1/np.tanh(alignment)-1/alignment
saturation = 1-3*langevin/alignment

print(f"Host k: {kh:.1f}; water k: {kw:.0f}; water: {100*f:.1f} vol%")
print(f"Dilute spheres k: {k_sphere:.4f}")
print(f"Parallel layers k: {k_layer:.4f}")
print(f"Increment, spheres: {k_sphere-kh:.4f}")
print(f"Increment, layers: {k_layer-kh:.4f}")
print(f"Increment ratio: {(k_layer-kh)/(k_sphere-kh):.2f}")
print(f"Relative rise, spheres: {100*(k_sphere/kh-1):.2f} %")
print(f"Relative rise, layers: {100*(k_layer/kh-1):.2f} %")
print(f"Water field/applied field, sphere: {field_sphere:.4f}")
print(f"Water field/mean field, whole sheet: {field_whole:.4f}")
print(f"Sphere increment for infinite water k: {3*f*kh:.4f}")
print(f"Maxwell Garnett k: {k_mg:.4f}")
print(f"Neighbour correction to k: {k_mg-k_sphere:.5f}")
print(f"Series layers k: {k_series:.4f}")
print(f"Connected water shells k: {k_shell:.4f}")
print(f"3D array k: {k_array:.4f}; water: {100*f_array:.3f} vol%")
print(f"3D array increment / Maxwell Garnett: {array_ratio:.4f}")
print(f"3D array water field/mean field: {field_array:.4f}")
print(f"1 part water to 100 host, water: {100*f_added:.4f} vol%")
print(f"  spheres k: {dilute_spheres(kh, kw, f_added):.4f}")
print(f"  layers k: {parallel_layers(kh, kw, f_added):.4f}")
print(f"Film thickness: {thickness:.0f} nm; period: {period:.0f} nm")
print(f"Whole sheet width: {f*period:.2f} nm")
print(f"Dry gap: {gap:.0f} nm; gapped sheet k: {k_gap:.3f}")
print(f"Gapped sheet width: {f*period/(1-gap/thickness):.3f} nm")
print(f"Gapped sheet water field/mean field: {field_gap:.3f}")
print(f"Gapped sheet grid change in k: {abs(k_gap-k_gap_coarse):.4f}")
print(f"Capacitance, dry: {cap_unit*kh:.2f} nF/cm2")
print(f"Capacitance, spheres: {cap_unit*k_sphere:.2f} nF/cm2")
print(f"Capacitance, layers: {cap_unit*k_layer:.2f} nF/cm2")
print(f"Water density: {density:.1f} g/cm3; uptake: {uptake:.1f} ng/cm2")
print(f"Pore diameter: {pore_diameter:.0f} nm; "
      f"molecules: {pore_molecules:.0f}")
print(f"Water replaces spherical voids, k: {k_pore:.4f}")
print(f"Water replaces parallel empty slots, k: {k_slot:.4f}")
for label, value in (("Confined", 20.0), ("Hot", 55.0)):
    print(f"{label} water k={value:.0f}: spheres "
          f"{dilute_spheres(kh, value, f):.4f}, layers "
          f"{parallel_layers(kh, value, f):.4f}")
print(f"Relaxation time: {relaxation_time*1e12:.0f} ps; "
      f"fast water k: {k_fast:.0f}")
print(f"Water conductivity: {conductivity:.1e} S/m")
print(f"Water at 1 MHz: k' {water_mhz.real:.2f}, "
      f"k'' {-water_mhz.imag:.3f}")
print(f"Loss tangent at 1 MHz, spheres: "
      f"{-sphere_mhz.imag/sphere_mhz.real:.2e}")
print(f"Loss tangent at 1 MHz, layers: "
      f"{-layer_mhz.imag/layer_mhz.real:.2e}")
print(f"Water at 10 GHz: k' {water_ghz.real:.2f}, "
      f"k'' {-water_ghz.imag:.2f}")
print(f"Real k at 10 GHz: spheres {sphere_ghz.real:.4f}, "
      f"layers {layer_ghz.real:.4f}")
print(f"Temperature: {temperature:.0f} K; "
      f"field: {applied_field/1e8:.1f} MV/cm")
print(f"Effective dipole energy/thermal energy: {alignment:.4f}")
print(f"Dipole saturation, independent dipoles: {100*saturation:.4f} %")
print("PASS")
```

Running it gives:

```
Host k: 2.4; water k: 80; water: 1.0 vol%
Dilute spheres k: 2.4659
Parallel layers k: 3.1760
Increment, spheres: 0.0659
Increment, layers: 0.7760
Increment ratio: 11.78
Relative rise, spheres: 2.75 %
Relative rise, layers: 32.33 %
Water field/applied field, sphere: 0.0849
Water field/mean field, whole sheet: 1.0000
Sphere increment for infinite water k: 0.0720
Maxwell Garnett k: 2.4665
Neighbour correction to k: 0.00061
Series layers k: 2.4235
Connected water shells k: 2.9268
3D array k: 2.4666; water: 0.998 vol%
3D array increment / Maxwell Garnett: 1.0040
3D array water field/mean field: 0.0860
1 part water to 100 host, water: 0.9901 vol%
  spheres k: 2.4652
  layers k: 3.1683
Film thickness: 100 nm; period: 100 nm
Whole sheet width: 1.00 nm
Dry gap: 10 nm; gapped sheet k: 3.065
Gapped sheet width: 1.111 nm
Gapped sheet water field/mean field: 0.857
Gapped sheet grid change in k: 0.0005
Capacitance, dry: 21.25 nF/cm2
Capacitance, spheres: 21.83 nF/cm2
Capacitance, layers: 28.12 nF/cm2
Water density: 1.0 g/cm3; uptake: 100.0 ng/cm2
Pore diameter: 2 nm; molecules: 140
Water replaces spherical voids, k: 2.4833
Water replaces parallel empty slots, k: 3.1900
Confined water k=20: spheres 2.4511, layers 2.5760
Hot water k=55: spheres 2.4633, layers 2.9260
Relaxation time: 9 ps; fast water k: 5
Water conductivity: 1.0e-04 S/m
Water at 1 MHz: k' 80.00, k'' 1.802
Loss tangent at 1 MHz, spheres: 5.27e-05
Loss tangent at 1 MHz, layers: 5.67e-03
Water at 10 GHz: k' 61.83, k'' 32.14
Real k at 10 GHz: spheres 2.4657, layers 2.9943
Temperature: 300 K; field: 0.1 MV/cm
Effective dipole energy/thermal energy: 0.0379
Dipole saturation, independent dipoles: 0.0096 %
PASS
```
